Average Misfit and Stress Balance in Periodic Quantum-Dot Stacks

Q: You want to describe a stack of quantum dots by one average misfit. The dots are small, separate and oddly shaped. What is being averaged?

A: The stress-free strain of the material at each point, measured from the substrate lattice. For a material with relaxed lattice parameter a, on a substrate with parameter a_s, the misfit is

e = (a − a_s)/a_s.

A positive e means that the free material would be larger than the substrate lattice allows. I take e to be the same in all three directions, as for a cubic crystal.

Let the dots repeat laterally, one dot of volume V in each cell of area A, and let the stack repeat vertically with period L. Below each dot sheet lies a wetting layer of thickness w, made of the dot material and not counted in V. The rest is a spacer, for now lattice-matched to the substrate. The volume of one period is AL, and the dot material in it occupies V + Aw. The average misfit is therefore

ē = e_d (V + Aw)/(AL) = e_d (V/A + w)/L.

The length q = V/A + w is the thickness the dot material would have if spread into a flat film. It is useful to keep the misfit sum

S = Lē = e_d q

separate from the average, because S and ē respond differently when a spacer is added. Two limits check the formula: without dots, q = w; if the dot of height h fills its whole cell, V = Ah and q = h + w, a flat film.

Q: That is bookkeeping. The strain around a dot is strongly non-uniform. Why should the average stress depend on the volume alone?

A: Because two averages over any horizontal plane are fixed before the elastic problem is solved. The assumptions are small-strain linear elasticity, a coherent stack without dislocations, and buried dots under a flat free surface. The substrate is thick enough to hold the mean in-plane strain at zero and to prevent bending. The crystal is cubic with a (001) surface, and for now all materials have the same elastic constants.

Displacements u are measured from the substrate lattice and are periodic in x and y. Writing ⟨…⟩ for the average over one cell at fixed height z,

⟨ε_xx⟩ = (1/A) ∫ (∂u_x/∂x) dx dy = 0,

since u_x has equal values at opposite sides of the cell. Likewise ⟨ε_yy⟩ = 0.

Next, consider the vertical forces on the material between height z and the free surface. The side forces cancel by periodicity and the top carries none, so the force on the lower face must vanish:

⟨σ_zz⟩ = 0 at every z.

Hooke's law acts on the elastic strain, which is the total strain minus e. With uniform constants it can be averaged term by term:

⟨σ_zz⟩ = C11(⟨ε_zz⟩ − ⟨e⟩) + C12(⟨ε_xx⟩ − ⟨e⟩) + C12(⟨ε_yy⟩ − ⟨e⟩)
0 = C11(⟨ε_zz⟩ − ⟨e⟩) − 2C12⟨e⟩.

Hence ⟨ε_zz⟩ − ⟨e⟩ = (2C12/C11)⟨e⟩. Inserting this in the in-plane stress gives

⟨σ_xx⟩ = C11(0 − ⟨e⟩) + C12(0 − ⟨e⟩) + C12(2C12/C11)⟨e⟩
⟨σ_xx⟩ = −M⟨e⟩, M = C11 + C12 − 2C12²/C11.

The same holds for ⟨σ_yy⟩. Tension is positive, so material that is too large for the substrate is in compression on average. Neither the shape of the dot nor its lateral position has entered.

Q: And the whole period?

A: Integrate over its thickness. The in-plane force per unit length is

F = ∫ ⟨σ_xx⟩ dz = −M ∫ ⟨e⟩ dz = −MS,

and the mean stress is F/L = −Mē. Since the relation holds plane by plane, N periods carry the force NF.

The flat surface matters. While islands are still uncovered, a horizontal plane through them contains both solid and vacuum. The elastic constants are then not uniform on that plane, and the term-by-term average fails.

Q: Give me numbers, and a check that does not assume this result.

A: Take round model parameters: C11 = 120 GPa, C12 = 55 GPa and C44 = 60 GPa. Then

M = 120 + 55 − 2(55²)/120 = 124.58 GPa.

The cell is 40 nm × 40 nm, so A = 1600 nm². The dot is a stepped pyramid of five terraces, each 1 nm high, with edges 24, 24, 16, 16 and 8 nm:

V = 1 × (576 + 576 + 256 + 256 + 64) = 1728 nm³.

With w = 0.5 nm, e_d = 0.06 and L = 10 nm,

q = 1728/1600 + 0.5 = 1.58 nm
S = 0.06 × 1.58 = 0.0948 nm
ē = 0.0948/10 = 0.00948
F = −124.58 × 0.0948 = −11.81 N/m,

because 1 GPa nm = 1 N/m. The mean stress is −1.18 GPa.

The check solves the three-dimensional elastic problem by finite elements on a slab including 20 nm of substrate, with zero mean in-plane strain. It also gives −11.81 N/m, and the plane-by-plane relation was tested as well. A flat box of the same volume gives the same force. The numerical output lists these values.

The elements are 4 nm wide. For uniform stiffness the average forces agree with the formula to within roundoff, but the total elastic energies and the stress inside the dot quoted below are values for this mesh, and a finer one changes them by up to about a tenth. A misfit of 6% also stretches small-strain elasticity: finite-strain corrections can shift a balancing thickness by ten percent or more. The figures show how the model works; they do not predict a particular material.

Q: Stacked dots feel one another through the spacer. Surely vertical alignment changes the stress?

A: With equal elastic constants, it changes the local stress and the energy, but not the average. I compared two periods with the dots directly above one another and with the upper dot shifted by half a cell in both lateral directions. Both stacks carry −23.62 N/m, twice the one-period force.

Their elastic energies are 1.604 J/m² aligned and 1.631 J/m² staggered. On this mesh alignment is lower by 0.027 J/m², or 1.7% of the aligned energy. When converged, both energies are about 8% lower, 1.478 and 1.502 J/m², and the difference is 0.0245 J/m², still 1.7%. Average misfit cannot decide between the two arrangements, because it is the same for both. Nor does this one comparison establish which arrangement wins for other spacers or elastic constants.

Q: Then the remedy is simple. Make the spacer thicker until the average stress vanishes.

A: Not with a matched spacer. Suppose an added flat layer has thickness t and misfit e_a. The new average is

ē(t) = (S + e_a t)/(L + t).

If e_a = 0, this is S/(L + t). It falls as the layer thickens but reaches zero at no finite thickness. The force −MS does not change at all; it is merely divided by a larger thickness. Adding 4.74 nm of matched spacer lowers the mean misfit from 0.00948 to 0.00643, while the computed force stays at −11.81 N/m.

For a general layer, zero average stress requires the numerator to vanish:

S + e_a t = 0
t* = −S/e_a.

If S ≠ 0, this thickness is positive if and only if e_a and S have opposite signs. That is the condition for an added layer to balance the period. Dots that are too large for the substrate need a layer that is too small for it.

The derivative shows the same thing:

dē/dt = [e_a(L + t) − (S + e_a t)]/(L + t)² = (e_a L − S)/(L + t)².

Its sign does not depend on t, so ē moves steadily from S/L towards e_a. It passes through zero only if zero lies between those two values.

Q: How thick is the layer here?

A: For e_a = −0.02,

t* = 0.0948/0.02 = 4.74 nm (89.6 bohr),

and the period grows to 14.74 nm. The finite-element force then vanishes to within roundoff. A layer of the same thickness with misfit +0.02 doubles the force to −23.62 N/m.

Q: You could choose a tiny opposite misfit and still claim success on paper.

A: Yes, at the price of a thick layer, since the product |e_a|t* = |S| is fixed. If the design allows at most a fixed added thickness t_max, then t* ≤ t_max requires

|e_a| ≥ |S|/t_max.

With an assumed limit of 8 nm, the least opposite misfit is 0.0948/8 = 0.0119. Coherence sets a different kind of limit, because the thickness at which dislocations appear itself depends on e_a. In the Matthews–Blakeslee estimate for a single layer, it grows somewhat faster than 1/|e_a| as the misfit is made weaker, while t* grows exactly as 1/|e_a|. Coherence therefore favours a weaker, thicker layer, and the design limit a stronger, thinner one. For 60° dislocations with a Burgers vector of 0.4 nm, and a Poisson ratio C12/(C11 + C12) = 0.31, the estimate gives about 3.6 nm at 2% misfit for an uncapped layer, as during growth. For a layer buried in matched material, where the dislocation must leave a segment at both interfaces, it gives about 9 nm. The 4.74 nm used here lies between the two, so the coherence of the example is an assumption. The present model does not supply the dislocation limit; once dislocations form, their plastic strain has to be added to the misfit balance.

Q: In practice I might grow the entire spacer from the compensating material. Does the same formula apply?

A: The principle does, but the count changes, because this material also fills the space beside the dots. Everything except the equivalent thickness q now has misfit e_s:

S = e_d q + e_s(L − q).

Setting S = 0 gives

L − q = −e_d q/e_s
L* = q(1 − e_d/e_s).

Opposite signs are again needed, since with equal signs both terms of S have the same sign. But there is now a second condition. The spacer must at least bury the dot, whose height is h, so

L* ≥ w + h.

For opposite signs, e_d/e_s = −|e_d|/|e_s|, and the condition becomes

q + q|e_d|/|e_s| ≥ w + h
|e_s| ≤ |e_d| q/(w + h − q).

The denominator is h − V/A, which is positive unless the dot fills its cell.

Here w + h = 5.5 nm and the upper limit is 0.0948/(5.5 − 1.58) = 0.0242. A spacer with e_s = −0.02 gives L* = 1.58 × 4 = 6.32 nm, which is geometrically possible: 0.82 nm of spacer lies above the dot tip. The computed force is again zero to within roundoff.

Q: And a stronger spacer, say −0.03? I would expect it to work better.

A: It works too well. The formula gives L* = 1.58 × 3 = 4.74 nm, less than the 5.5 nm needed for burial. When the dot is just covered, the misfit sum is already

S = 0.0948 − 0.03 × 3.92 = −0.0228 nm,

and the force is tensile, F = +2.84 N/m. Another nanometre of the same spacer raises it to +6.58 N/m. The period is overcompensated, and more of this spacer moves it further from balance. By the sign rule, a layer with positive misfit would now be needed.

Q: Suppose the balance is perfect. Is the stack then free of stress?

A: No. Only the average over a period vanishes. In the balanced example with the separate 4.74 nm layer, the mean in-plane stress inside the dot is −7.7 GPa on this mesh (about −7.2 GPa when converged), while the layer carries +2.49 GPa. The latter follows from the plane relation: −124.58 × (−0.02) = +2.49 GPa.

What balance removes is the accumulation of force. Twenty unbalanced periods carry 20 × (−11.81) = −236.2 N/m. With balanced periods, the total returns to zero each time a period is completed.

Q: Then balance must at least minimise the elastic energy.

A: It removes one particular part of the energy. Let a whole period change its in-plane size by a common strain g, as a detached film could if it were kept flat. With uniform elastic constants, the added strain is

δ_xx = δ_yy = g, δ_zz = −(2C12/C11)g.

This adds the uniform stress Mg in both in-plane directions and no σ_zz, so equilibrium and the free surfaces are respected. The energy per area is quadratic in the elastic strain. Its cross term is the old stress times the added strain. The z part gives nothing, because ⟨σ_zz⟩ = 0, and the two in-plane parts give Fg each. The added field by itself costs ½(Mg·g + Mg·g)L. Thus

W(g) − W(0) = 2Fg + MLg².

Setting the derivative 2F + 2MLg to zero gives

g = −F/(ML) = S/L = ē.

A detached, flat film therefore adopts the average misfit as its in-plane strain. Substituting g = S/L and F = −MS gives

W(0) − W(ē) = 2MS²/L − MS²/L = MS²/L.

For the original period this is 124.58 × 0.0948²/10 = 0.112 J/m². The finite-element energies of a detached period confirm the drop, and its average force vanishes at that strain. So a film released from its substrate needs no compensating layer to reach zero average stress. The layer is needed while the substrate fixes the in-plane size.

This also shows what a matched spacer can do. It leaves F unchanged but reduces the releasable energy per period as 1/L.

Q: You said "one particular part". What does the compensating layer itself cost?

A: Its elastic strain is −e_a in both in-plane directions, with stress −Me_a, while its own σ_zz is zero. Its energy per area is therefore

W_layer = ½ × 2 × (Me_a)(e_a) t = M e_a² t.

There could also be an interaction with the dots. That term is the dots' stress multiplied by the layer's elastic strain, which is uniform within the layer. Only plane averages of the dots' stress survive. In the layer those are zero, because the dots' own misfit is absent from those planes. The interaction vanishes for uniform stiffness.

At balance the cost is M|e_a||S|, here 124.58 × 0.02 × 0.0948 = 0.236 J/m². This is the extra energy relative to a matched layer of the same thickness, and the computed energy difference agrees. While the stack is held by the substrate, balancing it with such a layer raises its total elastic energy. What it eliminates is the energy that a common in-plane relaxation could release. A weaker, thicker layer costs less, since |S| is fixed.

Q: All this rests on equal elastic constants. What if the dots are softer than the spacer?

A: Then volume alone is not enough: each part must be weighted by how strongly it transmits in-plane force. To find the weight, compare two problems on the same stack.

The first is the real one, with misfit e, periodic displacement u and stress σ. The second has no misfit but a mean strain of one in both x and y, understood as a normalisation in linear elasticity. Call its strain εᴮ and its stress σᴮ. Both have traction-free horizontal faces.

Evaluate the integral of σ:εᴮ, the sum of products of components, in two ways. First, split εᴮ into the unit mean strain and the strain of a periodic displacement. The periodic part does no work, because σ is in equilibrium, its faces are free and the side terms cancel. The mean strain leaves

∫ σ:εᴮ dV = A(F_x + F_y) = 2AF,

where F is the mean of the two in-plane forces. The substrate contributes nothing to it: its planes have uniform stiffness and no misfit, so the plane relation gives zero.

Second, insert Hooke's law for σ. Since the stiffness tensor is symmetric, it can be moved onto εᴮ:

∫ σ:εᴮ dV = ∫ ε:σᴮ dV − ∫ e tr σᴮ dV.

The first term on the right vanishes, because ε comes from a periodic displacement and σᴮ is in equilibrium. Therefore

F = −(1/2A) ∫ e tr σᴮ dV.

For uniform stiffness, the plane average of ½ tr σᴮ is M, and F = −MS returns.

Q: Does the correction matter?

A: Let the dots and wetting layer have 0.7 times the spacer stiffness. The wetting layer fills its plane, so its weight is 0.7M. Inside the dot, the average of ½ tr σᴮ is 0.7335M on this mesh, not 0.7M, because the surrounding spacer also shapes the field there. Hence

F = −124.58 × 0.06 × (0.7335 × 1.08 + 0.7 × 0.5) = −8.54 N/m.

The direct calculation gives the same value. An added layer with spacer stiffness and misfit −0.02 must now be 3.43 nm thick instead of 4.74 nm. Using the uncorrected 4.74 nm leaves a tensile force of +3.27 N/m per period. With unequal stiffness these figures depend slightly on the mesh: 1 nm elements give a weight of 0.736M, a force of −8.56 N/m, a thickness of 3.44 nm and a residual force of +3.25 N/m.

In principle the thickness must be found self-consistently, because adding the layer moves the free surface and so alters σᴮ in the dots. Here that changes the thickness by less than 0.001 nm. The sign rule survives in the form that the added layer must produce a force opposite to F; the thickness has to come from the stiffness-weighted balance.

Values computed for the example and the checks

```
C11: 120.0 GPa
C12: 55.0 GPa
C44: 60.0 GPa
biaxial modulus M: 124.583 GPa
cell side: 40.0 nm
cell area A: 1600.0 nm^2
terrace edges (nm): 24.0 24.0 16.0 16.0 8.0
terrace height: 1.0 nm
dot volume V: 1728.0 nm^3
V/A: 1.0800 nm
wetting thickness w: 0.50 nm
q = V/A + w: 1.5800 nm
dot misfit: 0.0600
initial period L: 10.00 nm
misfit sum S: 0.09480 nm
mean misfit: 0.00948
mean stress, formula: -1.1811 GPa
force per period, formula: -11.8105 N/m
force per period, elements: -11.8105 N/m
force, flat box of equal volume: -11.8105 N/m
added-layer misfit: -0.0200
balancing thickness: 4.7400 nm
balancing thickness: 89.57 bohr
balanced period: 14.7400 nm
mean misfit, matched layer instead: 0.00643
force, matched layer instead: -11.8105 N/m
largest balanced force: 4.9e-13 N/m
force, same-sign layer instead: -23.6210 N/m
balanced: mean dot stress xx: -7.696 GPa
balanced: added-layer stress xx: 2.492 GPa
example thickness limit: 8.0 nm
least |added misfit| at limit: 0.01185
minimum burial period: 5.50 nm
balanced period, spacer misfit -0.02: 6.3200 nm
balanced period, spacer misfit -0.03: 4.7400 nm
largest |spacer misfit| for balance: 0.02418
force at burial, spacer -0.03: 2.8405 N/m
force after 1 nm more of it: 6.5780 N/m
two-period force, aligned: -23.6210 N/m
two-period force, staggered: -23.6210 N/m
two-period energy, aligned: 1.60398 J/m^2
two-period energy, staggered: 1.63147 J/m^2
force of 20 unbalanced periods: -236.21 N/m
releasable energy per period: 0.11196 J/m^2
energy stored by added layer: 0.23621 J/m^2
soft-dot stiffness ratio: 0.70
soft dots: force per period: -8.5380 N/m
soft dots: reciprocal force: -8.5380 N/m
soft dots: effective M_dot/M: 0.7335
soft dots: balancing thickness: 3.4274 nm
soft dots: force if uncorrected: 3.2662 N/m
```
